Evanescent cross-talk between two pixel light guides

I want the fraction of the light in one pixel light guide that has passed into its neighbour after a distance z. I find the even and odd modes of the pair, obtain the difference of their propagation constants for weak coupling, and turn that difference into a power.

1. Premises and conventions

I model the guides as two slabs, uniform and unbounded in y and z, each of width w and refractive index n₁. Core 1 occupies s/2 < x < s/2 + w and core 2 is its mirror image in the plane x = 0, so s is the gap from edge to edge. The gap and the two outer half-spaces have index n₂ < n₁. All media are linear, isotropic, lossless and non-magnetic.

The light has vacuum wavelength λ, wavenumber k = 2π/λ and time factor exp(−iωt), and it travels towards +z with no reflected wave. It is TE polarised: the electric field has the single component E(x, z), along y. Faraday's law gives the magnetic components Hx = [i/(ωμ₀)] ∂E/∂z and Hz = −[i/(ωμ₀)] ∂E/∂x. Continuity of the tangential fields therefore makes E and ∂E/∂x continuous at each interface. The time-averaged Poynting flux along z is

S = Im(E* ∂E/∂z)/(2ωμ₀).   (1)

For a mode E = ψ(x) exp(ibz) with real ψ, the wave equation becomes

ψ″ + [n(x)²k² − b²]ψ = 0.   (2)

Guided modes have n₂k < b < n₁k. I define the core wavenumber q and the cladding decay constant g by

q² = n₁²k² − b²,   g² = b² − n₂²k²,   Q² = q² + g² = (n₁² − n₂²)k²,   (3)

with q, g and Q positive. Q does not depend on b. I take Qw > π/2.

2. One guide alone

With ξ measured from the centre of an isolated core, the lowest mode is cos(qξ) inside and cos(qw/2) exp[−g(|ξ| − w/2)] outside. Matching the slopes gives tan(qw/2) = g/q. For the mode without nodes this reads

F(b) ≡ qw − 2·arctan(g/q) = 0.   (4)

From (3), dq/db = −b/q and dg/db = b/g. The derivative of arctan(g/q) is then (qb/g + gb/q)/Q² = b/(qg), so

F′(b) = −(b/q)(w + 2/g).   (5)

F thus falls monotonically, from Qw at b = n₂k to −π at b = n₁k, and has one root. I call that root β.

At the root, cos²(qw/2) = q²/Q² and sin(qw) = 2qg/Q². The integral of the squared profile over the core and both tails is

N = w/2 + sin(qw)/(2q) + cos²(qw/2)/g
  = w/2 + g/Q² + q²/(gQ²) = w/2 + 1/g.   (6)

3. The two modes of the pair

The index profile is symmetric about x = 0, so I can choose the modes even (+) or odd (−) and work on x > 0. Up to normalisation, the solutions of (2) that decay at infinity are

gap, even:   cos θ · cosh(gx)/cosh(gs/2),
gap, odd:   cos θ · sinh(gx)/sinh(gs/2),
core:   cos[q(x − s/2) − θ],
outside:   cos(qw − θ) exp[−g(x − s/2 − w)].   (7)

These are continuous by construction. Continuity of the slope at the inner edge of the core gives tan θ = gT/q, where T = tanh(gs/2) for the even mode and T = coth(gs/2) for the odd mode. At the outer edge it gives tan(qw − θ) = g/q. For the lowest pair, which has no node inside a core, both θ and qw − θ lie between 0 and π/2. Adding the two angles, I get

qw − arctan(g/q) − arctan(gT/q) = 0.   (8)

As b rises, q falls while g and gT rise, so the left side of (8) decreases monotonically. At b = n₁k it equals −π. At b = n₂k it tends to Qw for the even mode and to Qw − arctan[2/(Qs)] for the odd mode, and both values are positive because Qw > π/2. Each parity therefore has one root, β₊ or β₋. Since tanh(gs/2) < 1 < coth(gs/2), comparison with (4) gives β₋ < β < β₊. I define the half-splitting and the mean

κ = (β₊ − β₋)/2,   B = (β₊ + β₋)/2.   (9)

4. Weak coupling

By weak coupling I mean the leading order for large s at fixed w, n₁, n₂ and λ. Both forms of T can be written as

T = (1 − η)/(1 + η),   η = ±exp(−gs),

with the upper sign for the even mode. Using the definition of F, I rewrite (8) as

F(b) = arctan(gT/q) − arctan(g/q).

The derivative of arctan(gT/q) with respect to T is qg/Q² at T = 1, and T − 1 = −2η + O(η²). Hence

F(b) = −2qgη/Q² + O(η²).   (10)

As s grows, T tends to 1 and both roots approach β. Because F′(β) is not zero, (10) makes the shifts δ = β± − β exponentially small in s. Moving b from β to β + δ changes g by βδ/g to first order, which multiplies η by exp(−βsδ/g). This factor tends to 1, since sδ tends to zero. To leading order I can therefore evaluate the right side of (10) at b = β.

From here on, q and g without a label belong to the isolated guide, and ε = exp(−gs). Replacing F(β + δ) by F′(β)δ and using (5), I find

−(β/q)(w + 2/g) δ = ∓2qgε/Q².

The two shifts are equal and opposite, β± = β ± K to this order, with

K = 2q²g exp(−gs)/[β (w + 2/g)(q² + g²)].   (11)

Thus κ/K tends to 1 for a wide gap. The expansion has treated ε and βKs/g as small compared with 1. Parity enters (8) through the sign of η alone, so the term of second order in ε is the same for both roots. It shifts B and cancels from κ.

5. From the splitting to the power

I normalise the profiles ψ₊ and ψ₋ to ∫ψ² dx = 1 over the whole line and take both positive for x > 0. They are orthogonal because their product is odd. I assume that the launched field contains this pair and no higher-order or radiation modes. The structure is uniform in z, so each mode keeps its amplitude and

E = √(2ωμ₀) [a₊ψ₊ exp(iβ₊z)/√β₊ + a₋ψ₋ exp(iβ₋z)/√β₋].

For real amplitudes a₊ and a₋, equation (1) gives

S = a₊²ψ₊² + a₋²ψ₋² + a₊a₋ψ₊ψ₋ [(β₊ + β₋)/√(β₊β₋)] cos(2κz).   (12)

The cross term integrates to zero over all x, and the power per unit length in y is P = a₊² + a₋².

For a wide gap, both profiles in (7) approach the isolated mode on x > 0. The combination (ψ₊ + ψ₋)/√2 then becomes the normalised mode of guide 1, and (ψ₊ − ψ₋)/√2 that of guide 2. I accordingly define the guide amplitudes

A₁ = [a₊ exp(iβ₊z) + a₋ exp(iβ₋z)]/√2,
A₂ = [a₊ exp(iβ₊z) − a₋ exp(iβ₋z)]/√2,

for which |A₁|² + |A₂|² = P. Launching into guide 1 means A₂ = 0 at z = 0, that is, a₊ = a₋ = √(P/2). Writing β± = B ± κ, I obtain

A₁ = √P exp(iBz) cos(κz),   A₂ = i√P exp(iBz) sin(κz).

With κ replaced by its weak-coupling value, the guide powers P₁ = |A₁|² and P₂ = |A₂|² are

P₁/P = cos²(Kz),   P₂/P = sin²(Kz).   (13)

Equations (11) and (13) are the result. The first complete transfer occurs at z = L, where KL = π/2. This length grows with the gap as exp(gs).

6. The power beyond the midplane

To connect (13) with a boundary between pixels, I integrate (12) over x < 0. Each squared profile contributes 1/2. The product ψ₊ψ₋ contributes −J, where J is its integral over x > 0. The fraction of the power on the neighbour's side is therefore

f(z) = [1 − C cos(2κz)]/2 = (1 − C)/2 + C sin²(κz),
C = J(β₊ + β₋)/√(β₊β₋).   (14)

The constant term is the share that the launched field already has beyond the midplane. For a wide gap the two profiles coincide on x > 0, so J tends to 1/2 and C tends to 1. Since κ/K also tends to 1, f tends at fixed Kz to the value sin²(Kz) given by (13).

J also gives me a check on (11). I multiply (2) for ψ₊ by ψ₋, subtract the same expression with the labels exchanged, and integrate over x > 0. Since ψ₋(0) = 0 and both profiles vanish at infinity,

(β₊² − β₋²) J = ψ₊(0) ψ₋′(0).   (15)

For a wide gap the left side becomes 2βκ. The squared profiles in (7) integrate to N on each side of the midplane, so ψ₊(0) becomes (q/Q) exp(−gs/2) √(2/N), and ψ₋′(0) becomes g times this. Equation (15) then gives κ = q²gε/(βQ²N). With N from (6), this is (11) again.

7. Numerical illustration

I take two colour-filter cores of width w = 0.7 μm, separated by a low-index wall of thickness s = 0.1 μm, at λ = 600 nm. For this lossless slab model I assume a core index n₁ = 1.6, a wall and outer index n₂ = 1.2, and a guide length d = 0.8 μm. Then Qw = 7.76, which exceeds π/2.

Solving (4) gives

q = 3.555 μm⁻¹,   g = 10.50 μm⁻¹,   β = 16.374 μm⁻¹.

The expansion parameters are ε = 0.350 and βKs/g = 0.0081. Equation (11) gives K = 0.0519 μm⁻¹, so complete transfer takes L = 30.3 μm. Over the length d, equation (13) gives a cross-talk of

sin²(Kd) = 0.172 %.

To measure the error of the expansion at this ε, I solve (8) numerically for both parities. The roots are β₊ = 16.436 μm⁻¹ and β₋ = 16.330 μm⁻¹, so κ = 0.0530 μm⁻¹ and sin²(κd) = 0.180 %. The weak-coupling K lies 2.1 % below κ.

Integrating the profiles (7) at these roots gives J = 0.487 and C = 0.974. By (14), the share of the model's power beyond the midplane is 1.28 % at the entrance and 1.45 % at z = d. For this launch, evanescent exchange along the guides adds 0.175 % of the launched power to the neighbour's side, which is less than the share that lies there from the start.